# Force on a misfit dislocation and the equilibrium critical thickness

**Q.** I find the critical thickness of a strained film as follows. A straight misfit dislocation at the film–substrate interface is pulled towards the free surface by its image and pushed down by the misfit stress. The thickness at which the two forces cancel is the equilibrium critical thickness. Above it the dislocation stays at the interface, so the relaxed state must be the stable one. Is anything missing?

**A.** The formation energy is missing. A force is the slope of an energy with respect to position, and a vanishing slope says nothing about the height. To decide whether the film should contain the dislocation, compare its energy with that of the coherent film. We can write that energy down and read both conditions from it.

**Q.** Then start with the energy of the dislocation itself.

**A.** Let film and substrate have the same isotropic elastic constants, shear modulus $\mu$ and Poisson ratio $\nu$, and let the substrate be thick. The line is parallel to the surface at depth $d$, and the film thickness is $h$. All line energies are per unit length.

Near the line the stress is that of a dislocation in an infinite body. A screw part $b_s$ gives the shear strain $b_s/(2\pi r)$, hence the stress $\mu b_s/(2\pi r)$. For an edge part $b_e$, put $x$ along $b_e$ and $y$ normal to it, and try the Airy function $\chi=-Dy\ln r$. It is biharmonic, being $y$ times a harmonic function, and it gives

$$\sigma_{xx}+\sigma_{yy}=\nabla^2\chi=-\frac{2Dy}{r^2},\qquad \sigma_{xy}(y=0)=-\frac{\partial^2\chi}{\partial x\,\partial y}=\frac{D}{x}.$$

To fix $D$, integrate the strain $\varepsilon_{xx}=[\sigma_{xx}-\nu(\sigma_{xx}+\sigma_{yy})]/2\mu$ along a line of constant $y$. Since $\sigma_{yy}=\partial^2\chi/\partial x^2$, its integral is the difference of $\partial\chi/\partial x=-Dxy/r^2$ between the two ends, which is zero. Therefore

$$\int\sigma_{xx}\,dx=-2\pi D\,\mathrm{sgn}\,y,\qquad \int\varepsilon_{xx}\,dx=-\frac{\pi(1-\nu)D}{\mu}\,\mathrm{sgn}\,y.$$

The difference between a line just below and one just above the core is the closure failure $b_e$, so $D=\mu b_e/[2\pi(1-\nu)]$.

Now make the dislocation by slipping the two faces of a cut. The stress grows in proportion to the slip, which gives a factor $\tfrac12$. Between radii $r_1$ and $r_2$ the work is

$$\frac12\int_{r_1}^{r_2}\left[\frac{\mu b_s^2}{2\pi r}+\frac{\mu b_e^2}{2\pi(1-\nu)r}\right]dr=A\ln\frac{r_2}{r_1}.$$

The tractions on the two cylinders $r_1$ and $r_2$ do cancelling work: stress times circumference does not depend on $r$, and the part of the displacement that varies as $\ln r$ is a rigid shift, on which a traction of zero resultant does no work. With $\beta$ the angle between Burgers vector and line, $b_s=b\cos\beta$ and $b_e=b\sin\beta$, so

$$A=\frac{\mu}{4\pi}\left[b^2\cos^2\beta+\frac{b^2\sin^2\beta}{1-\nu}\right]=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)} .$$

**Q.** That is an infinite body. Where does the free surface enter?

**A.** Through a scaling argument. Linear elasticity has no length of its own, so the energy outside a core tube of radius $r_0$ is $\mu b^2$ times a function of $d/r_0$. Shrinking the tube to $r_0'$ while $d$ is held fixed adds an annulus in which, for $r_0\ll d$, the infinite-body field holds. The added energy is $A\ln(r_0/r_0')$. The function must therefore be logarithmic in $d/r_0$ with coefficient $A$:

$$E_{\rm self}(d)=A\ln\frac{2d}{\rho}.$$

The effective core radius $\rho$ absorbs every term that does not depend on depth, including the energy of the core itself. The slope $A/d$ is the image force towards the surface.

**Q.** And the misfit stress?

**A.** Let $f$ be the magnitude of the misfit strain, equal in both in-plane directions, and $\varepsilon_\perp$ the strain normal to the film. With the Lamé constant $\lambda=2\mu\nu/(1-2\nu)$, the free top surface requires $0=2\mu\varepsilon_\perp+\lambda(2f+\varepsilon_\perp)$, so $\varepsilon_\perp=-2\lambda f/(\lambda+2\mu)$. Subtracting this zero normal stress from the in-plane stress leaves

$$\sigma_0=2\mu(f-\varepsilon_\perp)=2\mu f\,\frac{3\lambda+2\mu}{\lambda+2\mu}=2\mu f\,\frac{1+\nu}{1-\nu}.$$

When the line moves down by $\delta$ within the film, the slipped surface grows by a strip of vertical height $\delta$. The film stress is purely in-plane, so the force on that strip, per unit length of line, is $\sigma_0\delta$, horizontal and across the line, even if the slip plane is inclined. It does work $\sigma_0 b_\parallel\delta$, where $b_\parallel$ is the in-plane Burgers component across the line, with the sign that relieves the misfit. In the unstressed substrate there is no further gain. With $T=\sigma_0b_\parallel$, the energy relative to the coherent film is

$$E(d;h)=A\ln\frac{2d}{\rho}-T\min(d,h).$$

**Q.** My force balance is then the derivative of this.

**A.** Yes, taken on the film side:

$$\frac{\partial E}{\partial d}=\frac{A}{d}-T\quad(d<h),\qquad \frac{\partial E}{\partial d}=\frac{A}{d}\quad(d>h).$$

Below the interface the slope is positive, so the line is drawn back up. Just above the interface the slope is negative, meaning that the line is pushed down, if $A/h<T$. The interface is therefore a local minimum when

$$h>h^*=\frac{A}{T}.$$

This is your thickness. If the line glides on an inclined plane the condition is unchanged, because $E$ depends on depth alone and the slope along the plane is $\partial E/\partial d$ times a constant.

**Q.** So what does the dislocation cost at $h^*$?

**A.** Put $d=h=h^*$ and use $Th^*=A$:

$$E(h^*;h^*)=A\left[\ln\frac{2h^*}{\rho}-1\right].$$

This is positive whenever $h^*>e\rho/2$. Moreover, the energy of a line lying at the interface, as a function of film thickness, is $E(h;h)=A\ln(2h/\rho)-Th$. Its derivative is $A/h-T$, which vanishes at $h^*$, and its second derivative $-A/h^2$ is negative. Your force balance thus selects the thickness at which an interface dislocation is most expensive.

**Q.** Then the equilibrium condition is $E(h;h)=0$?

**A.** For a first, isolated line of a given Burgers vector, yes. With $x=h_c/h^*$ the condition reads $x=\ln(2h^*x/\rho)$. Exponentiating gives $e^x=2h^*x/\rho$, or $-xe^{-x}=-\rho/(2h^*)$. The Lambert function $W$ solves $We^W=$ given number, so

$$h_c=-h^*\,W_{-1}\!\left(-\frac{\rho}{2h^*}\right).$$

The branch $W_{-1}$ is the one with $x>1$. There is one such root: $\ln(2h^*x/\rho)-x$ is positive at $x=1$ when $h^*>e\rho/2$, and it falls steadily to $-\infty$ beyond. When $h^*\gg\rho$, the other root lies near $h=\rho/2$, inside the core region, where the continuum energy has no meaning.

Between $h^*$ and $h_c$ the line is metastable. It sits in a local minimum, yet the film would have less energy without it.

**Q.** I would like to see how wide that interval is.

**A.** Take rough values for a SiGe film with about 20% Ge on Si(001): $f=0.8\%$, $\mu=65$ GPa, $\nu=0.22$, lattice parameter 0.543 nm. The common 60° dislocation has $b=0.384$ nm, $\cos\beta=\tfrac12$ and $b_\parallel=b/2$. I choose $\rho=b/2=0.192$ nm. Then

$$\sigma_0=2(65)(0.008)\frac{1.22}{0.78}=1.627\ \text{GPa},$$

and, in electronvolts, $A=5.766$ eV/nm and $T=1.949$ eV/nm². Hence

$$h^*=\frac{5.766}{1.949}=2.96\ \text{nm},\qquad E(h^*;h^*)=5.766\left[\ln\frac{2(2.958)}{0.192}-1\right]=14.0\ \text{eV/nm}.$$

The zero of the energy comes at $h_c=14.9$ nm, about five times $h^*$. In a 5 nm film the interface is locally stable, with a net inward force of 0.80 eV/nm² from the film side, but

$$E=5.766\ln\frac{2(5)}{0.192}-1.949(5)=13.05\ \text{eV/nm}.$$

The numerical output lists further thicknesses.

**Q.** But I have seen the critical thickness derived from a force balance on a dislocation, and it gave a logarithm like yours.

**A.** That balance concerns a different piece of dislocation. A threading arm crosses the film from interface to surface. When it advances by $dl$, it leaves behind an extra length $dl$ of interface line, while the arm itself is merely displaced. The energy changes by $E(h;h)\,dl$, so the driving force on the arm is

$$F_{\rm arm}=-E(h;h)=Th-A\ln\frac{2h}{\rho}.$$

The first term is the work of the film stress on the swept area, whose vertical height is $h$ whatever the tilt of the arm. Zero force on the *arm* therefore gives $h_c$, whereas zero force on the *interface line* gives $h^*$. One force refers to lengthening the line, the other to moving it up or down.

**Q.** What happens, then, to an interface segment in the 5 nm film?

**A.** If its arms can glide, they run back and shorten it. The retracting force is 13.05 eV/nm, or 2.1 nN. The local minimum does not protect a finite segment from this, since no part of the interface line has to climb out of its well. If the arms are pinned, or the line runs to the edges of the specimen, it can persist. Lifting it rigidly to the surface means passing the maximum at depth $h^*$, an extra $14.00-13.05=0.95$ eV per nm of length. A real line would bulge out locally, which this straight-line model does not describe.

**Q.** And above $h_c$ the dislocations simply appear?

**A.** Not by this argument. Within the film, $0<d\le h$, the maximum of $E(d;h)$ over depth stays at $d=h^*$ for every $h>h^*$, with the same height of 14.0 eV/nm. At 20 nm the finished interface line has energy $-8.19$ eV/nm, but a straight line entering from the surface still meets that barrier. Existing threading arms avoid it, because they lengthen the interface line without bringing a new one down through the film. Nucleation of curved half-loops needs its own calculation.

**Q.** Could many dislocations together pay for themselves below $h_c$?

**A.** Identical ones gave no sign of it. I computed the interaction of two identical 60° lines at 5 nm depth from the half-space stress field, at 60 spacings from 1.5 to 250 nm. It was repulsive at each; at 50 nm it is 0.27 eV/nm.

Different Burgers vectors matter more. Two 60° lines whose vertical and screw components are opposite can combine into a pure edge dislocation, the Lomer type, with $b_\parallel=b$. For the same $\rho$ it has $A=6.102$ eV/nm and $T=3.898$ eV/nm², which give $h^*=1.57$ nm and $h_c=6.6$ nm. The equilibrium threshold of the film cannot exceed the lowest single-line value over the available types, and 14.9 nm refers only to an isolated 60° line. Interactions between unlike lines are left out of that bound, so whether they bring the threshold below the Lomer value remains open here. At 5 nm the Lomer line still costs 4.63 eV/nm. I have not computed mixed or crossed arrays.

**Q.** Everything seems to hang on $\rho$, which you chose.

**A.** $h_c$ does, but $h^*$ does not, because $\rho$ drops out of the slope. With $\rho=2b$, a much cheaper core, the 60° threshold falls to 9.5 nm and the energy at $h^*$ to 6.0 eV/nm, still positive. The Lomer threshold falls to 3.4 nm, so a 5 nm film would then lie above it. Whether that film is truly at equilibrium when coherent thus depends on the core energy; that a 60° line in it is metastable does not, for either value of $\rho$.

**Q.** Is there a regime where my rule becomes right?

**A.** Since $h^*\propto1/f$, raising the misfit brings $h^*$ down to $e\rho/2=0.26$ nm at

$$f=0.8\%\times\frac{2.958}{0.261}=9.1\%.$$

There the two thicknesses merge, and above it the model has no positive barrier at all. But that depth is less than $b$, so continuum elasticity cannot be trusted there. In the opposite limit, $f\to0$, the ratio $h_c/h^*=\ln(2h_c/\rho)$ grows without bound, though only logarithmically. The two criteria then separate further.

**Q.** How far would a real SiGe film move these numbers?

**A.** The inputs are rough but ordinary for this composition, and several corrections are comparable with the precision one might want:

- **Cubic elasticity.** With rough silicon constants (166, 64 and 80 GPa for $C_{11}$, $C_{12}$, $C_{44}$), $h^*$ becomes 3.4 nm and $h_c$ 17.8 nm, mainly because the film stress falls to 1.45 GPa.
- **Softer film.** If the film is 4% softer than the substrate, the interface repels the line. For a screw-like leading image the extra upward force is $\Gamma A/(h-d)$, with $\Gamma=0.04/1.96=0.0204$. A stable position needs $1/h^*\ge 1/d+\Gamma/(h-d)$ at some $d$. The right side is least when $(h-d)/d=\sqrt\Gamma$, where it equals $(1+\sqrt\Gamma)^2/h$. In this leading-image estimate local stability starts at $(1+\sqrt\Gamma)^2h^*=3.86$ nm; for a pure screw, the further images lower it by about 0.03 nm.
- **Surface step.** A newly created step, priced at a rough surface energy of 1.5 J/m², adds 2.5 eV/nm and raises $h_c$ to 16.5 nm. It leaves $h^*$ alone, being independent of depth.
- **Temperature.** Differential thermal expansion over 550 K changes the misfit by about 5% of its value. At 823 K, $kT$ is 0.071 eV, against 5.0 eV for a length $b$ of 60° line in the 5 nm film.

Taken one at a time, none of these closes the gap between $h^*$ and $h_c$ for 60° lines. The escape barrier in the 5 nm film is much more sensitive, being a small difference of large energies: cubic elasticity alone lowers it from 0.95 to about 0.5 eV/nm, the softer film alone to about 0.55 eV/nm, and both together, estimated by keeping the isotropic form of the image force, to about 0.15 eV/nm. The line is then still locally stable at 5 nm, but only weakly, and the minimum lies only about 0.2 nm above the interface, a distance comparable with the core radius, where the continuum image force is unreliable. With a misfit of 0.76%, closer to measured lattice parameters for 20% Ge, the same estimate puts the onset of local stability near 4.7 nm and the barrier at about 0.05 eV/nm. Real SiGe films can also remain coherent above their equilibrium thickness when grown at modest temperature, because dislocation sources and glide are limited. A measured onset of relaxation therefore need not equal $h_c$ either.

**Q.** So my balance tells me whether a straight line already at the interface will stay at that depth, and the sign of $E(h;h)$ tells me whether the film gains by having it.

**A.** Yes. For a 60° line in the 5 nm film of the model the first answer is yes and the second is no; for a real SiGe film of that thickness the first answer is marginal.

## Calculated quantities

```
shear modulus 65 GPa, Poisson ratio 0.22
misfit 0.80 %, lattice parameter 0.543 nm
Burgers length b 0.3840 nm, core radius rho 0.1920 nm
film stress magnitude 1.627 GPa
60-degree: A 5.766 eV/nm, T 1.949 eV/nm^2
60-degree: local-stability thickness h_star 2.958 nm
60-degree: zero-energy thickness h_c 14.93 nm
60-degree: ratio h_c/h_star 5.05
60-degree: energy at h_star (barrier top) 14.00 eV/nm
thickness nm | E at interface eV/nm | net inward force eV/nm^2
    2.00 |    13.61 |   -0.934
    2.96 |    14.00 |    0.000
    5.00 |    13.05 |    0.796
   10.00 |     7.30 |    1.373
   14.93 |    -0.00 |    1.563
   20.00 |    -8.19 |    1.661
5 nm film: escape barrier to surface 0.95 eV/nm
5 nm film: retracting force on arm 13.05 eV/nm = 2.09 nN
5 nm film: pair repulsion at 50 nm spacing 0.271 eV/nm
Lomer: A 6.102 eV/nm, T 3.898 eV/nm^2
Lomer: h_star 1.565 nm, h_c 6.63 nm
Lomer: energy in 5 nm film 4.63 eV/nm
misfit where barrier vanishes 9.1 %, depth there 0.261 nm
Neglected effects:
core radius 2b: h_c 60-degree 9.49 nm, Lomer 3.43 nm
core radius 2b: energy at h_star 6.01 eV/nm (60-degree)
cubic elasticity: A 5.894 eV/nm, stress 1.445 GPa
cubic elasticity: h_star 3.404 nm, h_c 17.77 nm
film softer by 4 %: image contrast 0.0204, h_star 3.86 nm
surface step at 1.5 J/m^2: 2.54 eV/nm, h_c 16.54 nm
thermal misfit over 550 K: 0.039 %, 4.8 % of the misfit
kT at 823 K: 0.0709 eV; E(5 nm) times b: 5.01 eV
```
